# Permeation time lag of a stack of barriers and polymer interlayers: a program that tests the result

```python
"""Time lag of a multilayer permeation barrier.

Result under test: n identical barriers of resistance r, separated by n-1
interlayers of capacity c, initially empty, with pressure p0 on one face and
zero on the other, have the downstream time lag  L = r c (n^2 - 1) / 6.
Resistance r = pressure difference / flux; capacity c = stored amount per
area and pressure. The lag is the time-axis intercept of the late straight
line of the amount Q(t) that has left the downstream face.

The simulations use reduced units: pressure in p0, resistance in r,
capacity in c, time in r*c. The example uses mg, m2, Torr and day.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def simulate(resistances, capacities, t_end, curvature=0.0, preload=0.0):
    """Integrate the layer balances; return pressures, Q and outflow rate.

    Content of a layer: capacity * p * (1 - curvature + curvature * p).
    """
    res = np.asarray(resistances, float)
    cap = np.asarray(capacities, float)

    def rhs(_, y):
        p = np.concatenate(([1.0], y[:-1], [0.0]))
        flow = -np.diff(p) / res
        slope = cap * (1 - curvature + 2 * curvature * p[1:-1])
        return np.append((flow[:-1] - flow[1:]) / slope, flow[-1])

    start = np.append(np.full(len(cap), preload), 0.0)
    sol = solve_ivp(rhs, (0.0, t_end), start, method="Radau",
                    rtol=1e-8, atol=1e-11)
    assert sol.success
    final = sol.y[:, -1]
    return final[:-1], final[-1], rhs(t_end, final)[-1]


def simulated_lag(resistances, capacities, **options):
    """Read the lag from the late outflow, long after transients died."""
    t_end = 6 * np.sum(resistances) * np.sum(capacities) + 1.0
    _, amount, rate = simulate(resistances, capacities, t_end, **options)
    return t_end - amount / rate


def lag_formula(n):
    return (n**2 - 1) / 6


def spreading_resistance(cell_radius, inner_radius, sheet_conductance):
    """Mean pressure drop per flux for a disc fed at its centre."""
    return (cell_radius**2 / (2 * sheet_conductance)
            * (np.log(cell_radius / inner_radius) - 0.75))


# --- main result, from time integration of the balances
lag_table = {}
for n in (1, 2, 3, 5, 8):
    lag_table[n] = simulated_lag(np.ones(n), np.ones(n - 1))
    assert abs(lag_table[n] - lag_formula(n)) < 1e-4 * max(1, lag_formula(n))

# --- closed form of the integer sum
for n in range(1, 61):
    assert 6 * sum(i * (n - i) for i in range(1, n)) == n * (n * n - 1)

# --- weighted balance at an intermediate time, curved sorption, residual gas
n, bend, left_over, t_mid = 4, 0.4, 0.1, 1.5
p_mid, q_mid, _ = simulate(np.ones(n), np.ones(n - 1), t_mid,
                           curvature=bend, preload=left_over)
gain = (p_mid * (1 - bend + bend * p_mid)
        - left_over * (1 - bend + bend * left_over))
weights = np.arange(1, n) / n
assert abs(q_mid - (t_mid / n - weights @ gain)) < 1e-6

# --- corrections for residual gas and for curved sorption
for n, f in ((3, 0.2), (5, 0.05), (5, 0.3)):
    expected = lag_formula(n) - f * n * (n - 1) / 2
    assert abs(simulated_lag(np.ones(n), np.ones(n - 1), preload=f)
               - expected) < 1e-3
for n in (2, 5):
    f_zero = (n + 1) / (3 * n)
    assert abs(simulated_lag(np.ones(n), np.ones(n - 1),
                             preload=f_zero)) < 1e-3
for n, bend in ((3, 0.5), (5, 0.3)):
    assert abs(simulated_lag(np.ones(n), np.ones(n - 1), curvature=bend)
               - lag_formula(n) * (1 - bend / 2)) < 1e-3

# --- spreading resistance against a radial finite-volume solution
inner, cells = 0.01, 400
edges = np.geomspace(inner, 1.0, cells + 1)
centres = np.sqrt(edges[1:] * edges[:-1])
areas = np.pi * np.diff(edges**2)
links = 2 * np.pi / np.log(centres[1:] / centres[:-1])
matrix = np.zeros((cells, cells))
matrix[0, 0] = 2 * np.pi / np.log(centres[0] / inner)
for k, g in enumerate(links):
    matrix[k, k] += g
    matrix[k + 1, k + 1] += g
    matrix[k, k + 1] -= g
    matrix[k + 1, k] -= g
drop = np.linalg.solve(matrix, areas)
mean_drop = drop @ areas / areas.sum()
# the formula drops terms of relative order (inner/outer)^2
assert abs(mean_drop / spreading_resistance(1.0, inner, 1.0) - 1) < 2e-3

# --- worked example: rough values for an oxide/acrylate water barrier
n = 5
p0 = 20.0                  # Torr
single_flux = 1.0          # mg/(m2 day) through one barrier at p0
polymer_um = 1.0           # interlayer thickness
content = 10.0             # mg/cm3 of water in the polymer at p0
barrier_nm = 50.0          # barrier thickness
diffusivity = 1e-8         # cm2/s, water in the polymer
cell_um = 100.0            # radius of the area served by one defect
residual_torr = 1.0        # vapour pressure left in the stack at the start
bend = 0.3                 # curvature of the sorption law
activation = 0.6           # eV, of the product r*c
t_room, t_warm = 298.0, 313.0   # K

r = p0 / single_flux                          # Torr m2 day/mg
c = content * 1e6 * polymer_um * 1e-6 / p0    # mg/(m2 Torr)
rc = r * c                                    # day
lag_days = rc * lag_formula(n)
flux = p0 / (n * r)

ones_r, ones_c = np.ones(n), np.ones(n - 1)
p_late, _, _ = simulate(ones_r, ones_c, 150.0)
layer_p = p0 * p_late
layer_w = c * layer_p
layer_weighted = layer_w * np.arange(1, n) / n
assert abs(layer_weighted.sum() / flux / lag_days - 1) < 1e-5
_, q_at_lag, rate_at_lag = simulate(ones_r, ones_c, lag_formula(n))

# storage inside the barriers: same water content per volume as the polymer
cb_ratio = barrier_nm * 1e-3 / polymer_um
parts = 10
fine_r = np.full(n * parts, 1 / parts)
fine_c = np.full(n * parts - 1, cb_ratio / parts)
bare_lag = simulated_lag(fine_r, fine_c)
assert abs(bare_lag / (cb_ratio * n**2 / 6) - 1) < 1e-3  # cell-size error
fine_c[parts - 1::parts] += 1.0
lag_storage = simulated_lag(fine_r, fine_c)
assert abs(lag_storage - lag_formula(n) - cb_ratio * n**2 / 6) < 1e-3

# polymer resistance, straight across and sideways between defects
d_m2_day = diffusivity * 1e-4 * constants.day
sheet = d_m2_day * c
across = (polymer_um * 1e-6)**2 / sheet
sideways = spreading_resistance(cell_um * 1e-6, polymer_um * 1e-6, sheet)
real_r = np.full(n, 1 + 2 * sideways / r)
real_r[[0, -1]] = 1 + sideways / r
lag_sideways = simulated_lag(real_r, ones_c)
cell_equal = brentq(lambda b: 2 * spreading_resistance(
    b, polymer_um * 1e-6, sheet) - r, 1e-5, 1e-2)
spread_time = (cell_um * 1e-6)**2 / d_m2_day

lag_residual = simulated_lag(ones_r, ones_c, preload=residual_torr / p0)
lag_curved = simulated_lag(ones_r, ones_c, curvature=bend)
k_ev = constants.k / constants.e
speedup = np.exp(activation / k_ev * (1 / t_room - 1 / t_warm))

print("INPUTS (rough values, oxide/acrylate water barrier)")
print(f"number of barriers n: {n}")
print(f"outside vapour pressure p0: {p0:.0f} Torr")
print(f"flux through one barrier at p0: {single_flux:.1f} mg/(m2 day)")
print(f"interlayer thickness: {polymer_um:.1f} um")
print(f"water in polymer at p0: {content:.0f} mg/cm3")
print("RESULTS")
print(f"barrier resistance r: {r:.1f} Torr m2 day/mg")
print(f"interlayer capacity c: {c:.2f} mg/(m2 Torr)")
print(f"product r c: {rc:.1f} day")
for i in range(n - 1):
    print(f"interlayer {i + 1}: p = {layer_p[i]:.2f} Torr, content = "
          f"{layer_w[i]:.2f} mg/m2, weighted = {layer_weighted[i]:.2f} mg/m2")
print(f"sum of weighted contents: {layer_weighted.sum():.2f} mg/m2")
print(f"steady flux J: {flux:.3f} mg/(m2 day)")
print(f"time lag, formula: {lag_days:.2f} day")
print(f"time lag, simulation: {rc * lag_table[n]:.2f} day")
print(f"time lag, converted: {lag_days * 24:.0f} h")
print(f"outflow at t = L, share of steady flux: {rate_at_lag * n:.3f}")
print(f"amount leaked by t = L: {q_at_lag * c * p0:.2f} mg/m2")
print(f"steady flux times L: {flux * lag_days:.2f} mg/m2")
for m, value in lag_table.items():
    print(f"n = {m}: simulated lag {abs(rc * value):.2f} day, "
          f"steady flux {single_flux / m:.3f} mg/(m2 day)")
print("NEGLECTED EFFECTS, each taken alone")
print(f"residual vapour {residual_torr:.1f} Torr: lag "
      f"{rc * lag_residual:.2f} day")
print(f"residual pressure that cancels the lag: "
      f"{p0 * (n + 1) / (3 * n):.2f} Torr")
print(f"sorption curvature {bend:.1f}: lag {rc * lag_curved:.2f} day")
print(f"barrier thickness: {barrier_nm:.0f} nm")
print(f"barrier/interlayer capacity ratio: {cb_ratio:.3f}")
print(f"lag with storage in barriers: {rc * lag_storage:.2f} day")
print(f"lag of the barriers without interlayers: {rc * bare_lag:.2f} day")
print(f"diffusivity in polymer: {diffusivity:.1e} cm2/s")
print(f"polymer resistance straight across / r: {across / r:.1e}")
print(f"defect cell radius: {cell_um:.0f} um")
print(f"sideways resistance per barrier face / r: {sideways / r:.4f}")
print(f"sideways spreading time: {spread_time:.3f} day")
print(f"lag with sideways resistance: {rc * lag_sideways:.2f} day")
print(f"cell radius where two faces equal r: {cell_equal * 1e6:.0f} um")
print(f"activation energy of r c: {activation:.1f} eV")
print(f"r c falls from {t_room:.0f} K to {t_warm:.0f} K by factor: "
      f"{speedup:.2f}")
print(f"lag at {t_warm:.0f} K: {lag_days / speedup:.1f} day")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (rough values, oxide/acrylate water barrier)
number of barriers n: 5
outside vapour pressure p0: 20 Torr
flux through one barrier at p0: 1.0 mg/(m2 day)
interlayer thickness: 1.0 um
water in polymer at p0: 10 mg/cm3
RESULTS
barrier resistance r: 20.0 Torr m2 day/mg
interlayer capacity c: 0.50 mg/(m2 Torr)
product r c: 10.0 day
interlayer 1: p = 16.00 Torr, content = 8.00 mg/m2, weighted = 1.60 mg/m2
interlayer 2: p = 12.00 Torr, content = 6.00 mg/m2, weighted = 2.40 mg/m2
interlayer 3: p = 8.00 Torr, content = 4.00 mg/m2, weighted = 2.40 mg/m2
interlayer 4: p = 4.00 Torr, content = 2.00 mg/m2, weighted = 1.60 mg/m2
sum of weighted contents: 8.00 mg/m2
steady flux J: 0.200 mg/(m2 day)
time lag, formula: 40.00 day
time lag, simulation: 40.00 day
time lag, converted: 960 h
outflow at t = L, share of steady flux: 0.613
amount leaked by t = L: 2.05 mg/m2
steady flux times L: 8.00 mg/m2
n = 1: simulated lag 0.00 day, steady flux 1.000 mg/(m2 day)
n = 2: simulated lag 5.00 day, steady flux 0.500 mg/(m2 day)
n = 3: simulated lag 13.33 day, steady flux 0.333 mg/(m2 day)
n = 5: simulated lag 40.00 day, steady flux 0.200 mg/(m2 day)
n = 8: simulated lag 105.00 day, steady flux 0.125 mg/(m2 day)
NEGLECTED EFFECTS, each taken alone
residual vapour 1.0 Torr: lag 35.00 day
residual pressure that cancels the lag: 8.00 Torr
sorption curvature 0.3: lag 34.00 day
barrier thickness: 50 nm
barrier/interlayer capacity ratio: 0.050
lag with storage in barriers: 42.08 day
lag of the barriers without interlayers: 2.08 day
diffusivity in polymer: 1.0e-08 cm2/s
polymer resistance straight across / r: 1.2e-06
defect cell radius: 100 um
sideways resistance per barrier face / r: 0.0223
sideways spreading time: 0.116 day
lag with sideways resistance: 41.25 day
cell radius where two faces equal r: 405 um
activation energy of r c: 0.6 eV
r c falls from 298 K to 313 K by factor: 3.06
lag at 313 K: 13.1 day
ALL CHECKS PASSED
```
